# Why the apex of a conformally filled V-trench rises at v/sin a: test program

```python
# Result under test: in a V-shaped trench of half-angle a (wall to vertical),
# conformal growth at planar speed v raises the apex at v / sin(a), until the
# shoulders of a trench of finite depth become the nearest original surface.
# Symbols: s = v*t planar thickness, depth = trench depth, half_mouth =
# depth*tan(a), wall = depth/cos(a), h = apex height above the original apex.
# Lengths are in nm unless a name or comment says otherwise.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants, R as gas_constant

faraday = physical_constants["Faraday constant"][0]  # C/mol


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")


def trench_points(a, depth, radius=0.0, count=200001):
    """Right half of the original surface; optional rounded bottom."""
    start = radius / np.tan(a)
    u = np.linspace(start, depth / np.cos(a), count)
    x, y = u * np.sin(a), u * np.cos(a)
    field = np.linspace(depth * np.tan(a), depth * np.tan(a) + 3 * depth, 20001)
    x = np.concatenate([x, field])
    y = np.concatenate([y, np.full(field.size, depth)])
    if radius > 0:
        phi = np.linspace(0, np.pi / 2 - a, 20001)
        x = np.concatenate([radius * np.sin(phi), x])
        y = np.concatenate([radius / np.sin(a) - radius * np.cos(phi), y])
    return x, y


def apex_from_distance(points, s, depth):
    """Height on the axis whose shortest distance to the surface is s."""
    x, y = points

    def gap(h):
        return np.sqrt(np.min(x**2 + (y - h)**2)) - s

    h = brentq(gap, y.min(), 2 * depth + s, xtol=1e-9)
    nearest = np.argmin(x**2 + (y - h)**2)
    return h, np.hypot(x[nearest], y[nearest])


def smoothed_growth(a, depth, dx, stops):
    """Integrate dy/dt = v*sqrt(1+slope^2) with weak grid smoothing.
    The slope at the apex node is zero by symmetry, so the apex speed
    is not put in but must emerge from the motion of the walls."""
    half = int((depth * np.tan(a) + 100) / dx)
    x = dx * np.arange(-half, half + 1)
    y = np.minimum(np.abs(x) / np.tan(a), depth)
    ds = 0.5 * dx
    wanted = [int(round(s / ds)) for s in stops]
    record = []
    for step in range(1, wanted[-1] + 1):
        p = np.pad(y, 1, mode="edge")
        slope = (p[2:] - p[:-2]) / (2 * dx)
        smooth = (p[2:] - 2 * y + p[:-2]) / (2 * dx)
        y = y + ds * (np.sqrt(1 + slope**2) + smooth)
        if step in wanted:
            record.append(y[half])
    return record


# ---- example inputs: rough values in the regime of acid copper plating ----
angle_deg, depth = 20.0, 1000.0
a = np.radians(angle_deg)
current = 0.010          # A/cm2
charge_number = 2
molar_volume = 7.1       # cm3/mol
ion_conc = 0.5e-3        # mol/cm3
ion_diff = 5e-6          # cm2/s
conductivity = 0.5       # S/cm
layer = 30e-4            # cm, diffusion layer outside the trench
temperature = 298.15     # K
radius = 50.0
late_s = 600.0

half_mouth, wall = depth * np.tan(a), depth / np.cos(a)
ion_flux = current / (charge_number * faraday)   # mol/(cm2 s)
v = ion_flux * molar_volume * 1e7                # nm/s
apex_speed = v / np.sin(a)
s_end = depth * np.sin(a) / np.cos(a)**2
h_end = depth / np.cos(a)**2
h_late = depth + np.sqrt(late_s**2 - half_mouth**2)

# ---- apex speed and later height from nearest distances, several angles ----
print("Apex speed / planar speed, from nearest distances and from 1/sin(a):")
for deg in (5.0, 20.0, 45.0, 80.0):
    b = np.radians(deg)
    points = trench_points(b, depth)
    limit = depth * np.sin(b) / np.cos(b)**2
    h1, _ = apex_from_distance(points, 0.3 * limit, depth)
    h2, _ = apex_from_distance(points, 0.9 * limit, depth)
    ratio = (h2 - h1) / (0.6 * limit)
    assert abs(ratio * np.sin(b) - 1) < 1e-5
    h3, _ = apex_from_distance(points, 1.3 * limit, depth)
    later = depth + np.sqrt((1.3 * limit)**2 - (depth * np.tan(b))**2)
    assert abs(h3 / later - 1) < 1e-6
    assert h3 < 1.3 * limit / np.sin(b) * (1 - 1e-5)
    print(f"  a = {deg:.0f} deg: {ratio:.5f} and {1 / np.sin(b):.5f}")

# ---- lost wall length: position of the nearest wall point ----
points = trench_points(a, depth)
s_mid = 200.0
h_mid, lost_measured = apex_from_distance(points, s_mid, depth)
lost = s_mid / np.tan(a)
assert abs(lost_measured - lost) < 0.02   # sample spacing is about 0.005 nm

# ---- rounded bottom: slow start, then the sharp-apex law ----
round_points = trench_points(a, depth, radius)
h_early, _ = apex_from_distance(round_points, 0.5 * radius, depth)
h_after, _ = apex_from_distance(round_points, 3 * radius, depth)
assert abs(h_early - (radius / np.sin(a) - 0.5 * radius)) < 1e-3
assert abs(h_after - 3 * radius / np.sin(a)) < 1e-3

# ---- local growth law with smoothing, two grids ----
coarse = smoothed_growth(a, depth, 1.0, (100.0, 250.0, late_s))
fine = smoothed_growth(a, depth, 0.5, (100.0, 250.0, late_s))
speed_coarse = (coarse[1] - coarse[0]) / 150
speed_fine = (fine[1] - fine[0]) / 150
assert abs(speed_fine * np.sin(a) - 1) < 1e-3
# first-order smoothing error at the shoulders: one per cent allowed
assert abs(fine[2] / h_late - 1) < 0.01
assert abs(fine[2] - h_late) < abs(coarse[2] - h_late)

# ---- mass balance: area growth against surface length ----
x_front = np.linspace(-half_mouth - 50, half_mouth + 50, 829)
x_source = np.sort(np.append(np.arange(-800, 800.1, 0.5),
                             [-half_mouth, half_mouth]))
y_source = np.minimum(np.abs(x_source) / np.tan(a), depth)
offset2 = (x_front[:, None] - x_source[None, :])**2


def front(s):
    reach = np.sqrt(np.maximum(s**2 - offset2, 0))
    return np.max(np.where(offset2 <= s**2, y_source + reach, -np.inf), axis=1)


def area(y):
    return np.sum((y[1:] + y[:-1]) / 2 * np.diff(x_front))


area_rate = (area(front(s_mid + 2)) - area(front(s_mid - 2))) / 4
length = np.sum(np.hypot(np.diff(x_front), np.diff(front(s_mid))))
assert abs(area_rate / length - 1) < 0.005   # sampling of front and source

# ---- neglected effects ----
depth_cm, half_mouth_cm = depth * 1e-7, half_mouth * 1e-7
gradient = ion_flux / (ion_diff * np.sin(a))     # mol/cm4
inflow = ion_diff * gradient * 2 * half_mouth_cm
consumption = ion_flux * 2 * np.hypot(half_mouth_cm, depth_cm)
assert abs(inflow / consumption - 1) < 1e-10
drop_inside = gradient * depth_cm
drop_layer = ion_flux * layer / ion_diff
extra_supply = 2 * half_mouth_cm * ion_flux * (1 / np.sin(a) - 1)
drop_mouth = extra_supply / (np.pi * ion_diff) * np.log(layer / half_mouth_cm)
mouth_conc = ion_conc - drop_layer - drop_mouth
ohmic = current * depth_cm / (conductivity * np.sin(a))
ohmic_rate = np.expm1(0.5 * faraday * ohmic / (gas_constant * temperature))
coverage, rate_ratio = 0.05, 10.0   # start coverage; full/bare growth rate
s_half = 0.5 * wall * np.tan(a)
new_coverage = coverage * wall / (wall - s_half / np.tan(a))
accelerated = ((1 + (rate_ratio - 1) * new_coverage)
               / (1 + (rate_ratio - 1) * coverage))

show("Half-angle", angle_deg, "deg")
show("Trench depth", depth, "nm")
show("Full mouth width", 2 * half_mouth, "nm")
show("Wall length", wall, "nm")
show("Current density", current * 1e3, "mA/cm2")
show("Charge number", charge_number, "(no unit)")
show("Molar volume, rough", molar_volume, "cm3/mol")
show("Planar growth speed", v, "nm/s", 4)
show("Apex speed", apex_speed, "nm/s", 4)
show("Apex speed, converted", apex_speed * 60, "nm/min", 4)
show("Time for apex to reach original field level", depth / apex_speed, "s", 4)
show("Time for planar film as thick as the depth", depth / v, "s", 4)
show("Linear law ends at planar thickness", s_end, "nm")
show("Linear law ends at apex height", h_end, "nm")
show("Linear law ends at time", s_end / v, "s", 4)
show("Later planar thickness", late_s, "nm")
show("Apex height then", h_late, "nm")
show("Linear law would give", late_s / np.sin(a), "nm")
show("Dimple depth then", depth + late_s - h_late, "nm", 4)
show("Thickness for wall-loss and area checks", s_mid, "nm")
show("Apex height there, nearest distance", h_mid, "nm")
show("Wall length lost there, nearest point", lost_measured, "nm")
show("Wall length lost there, formula", lost, "nm")
show("Area growth / (speed x surface length)", area_rate / length, "(no unit)")
show("Bottom radius in rounding test", radius, "nm")
show("Rounded bottom, height at s = r/2", h_early, "nm")
show("Rounded bottom, height at s = 3r", h_after, "nm")
show("Time until rounded bottom is sharp", radius / v, "s", 4)
show("Smoothed growth, speed ratio, 0.5 nm grid", speed_fine, "(no unit)", 6)
show("Shift of that ratio from 1 nm grid", speed_fine - speed_coarse,
     "(no unit)", 2)
show("Smoothed growth, later apex height, 0.5 nm grid", fine[2], "nm")
show("Shift of that height from 1 nm grid", fine[2] - coarse[2], "nm", 3)
show("Bulk ion concentration, rough", ion_conc * 1e6, "mmol/L")
show("Ion diffusion coefficient, rough", ion_diff, "cm2/s")
show("Diffusion layer, rough", layer * 1e4, "um")
show("Concentration drop across diffusion layer", drop_layer * 1e6, "mmol/L", 3)
show("Extra drop just outside mouth, rough, lone trench", drop_mouth * 1e6, "mmol/L", 2)
show("Concentration drop inside trench", drop_inside * 1e6, "mmol/L", 3)
show("Drop inside / mouth concentration", 100 * drop_inside / mouth_conc, "%", 2)
show("Bath conductivity, rough", conductivity, "S/cm")
show("Temperature", temperature, "K")
show("Ohmic drop inside trench", ohmic * 1e6, "uV", 3)
show("Rate change from ohmic drop, Tafel law assumed", 100 * ohmic_rate, "%", 2)
show("Accelerator coverage at start, assumed", coverage, "(no unit)")
show("Full-coverage / bare growth rate, assumed", rate_ratio, "(no unit)")
show("Planar thickness when half of each wall is lost", s_half, "nm", 4)
show("Accelerator coverage then, if all stays on straight walls", new_coverage, "(no unit)")
show("Growth-rate rise at that coverage", 100 * (accelerated - 1), "%", 2)
print("finished without a failed check")
```

Output:

```
Apex speed / planar speed, from nearest distances and from 1/sin(a):
  a = 5 deg: 11.47371 and 11.47371
  a = 20 deg: 2.92380 and 2.92380
  a = 45 deg: 1.41421 and 1.41421
  a = 80 deg: 1.01543 and 1.01543
Half-angle: 20 deg
Trench depth: 1000 nm
Full mouth width: 727.94 nm
Wall length: 1064.2 nm
Current density: 10 mA/cm2
Charge number: 2 (no unit)
Molar volume, rough: 7.1 cm3/mol
Planar growth speed: 3.679 nm/s
Apex speed: 10.76 nm/s
Apex speed, converted: 645.5 nm/min
Time for apex to reach original field level: 92.96 s
Time for planar film as thick as the depth: 271.8 s
Linear law ends at planar thickness: 387.33 nm
Linear law ends at apex height: 1132.5 nm
Linear law ends at time: 105.3 s
Later planar thickness: 600 nm
Apex height then: 1477 nm
Linear law would give: 1754.3 nm
Dimple depth then: 123 nm
Thickness for wall-loss and area checks: 200 nm
Apex height there, nearest distance: 584.76 nm
Wall length lost there, nearest point: 549.49 nm
Wall length lost there, formula: 549.5 nm
Area growth / (speed x surface length): 0.99989 (no unit)
Bottom radius in rounding test: 50 nm
Rounded bottom, height at s = r/2: 121.19 nm
Rounded bottom, height at s = 3r: 438.57 nm
Time until rounded bottom is sharp: 13.59 s
Smoothed growth, speed ratio, 0.5 nm grid: 2.9238 (no unit)
Shift of that ratio from 1 nm grid: 5.2e-14 (no unit)
Smoothed growth, later apex height, 0.5 nm grid: 1474.6 nm
Shift of that height from 1 nm grid: 1.85 nm
Bulk ion concentration, rough: 500 mmol/L
Ion diffusion coefficient, rough: 5e-06 cm2/s
Diffusion layer, rough: 30 um
Concentration drop across diffusion layer: 31.1 mmol/L
Extra drop just outside mouth, rough, lone trench: 2 mmol/L
Concentration drop inside trench: 3.03 mmol/L
Drop inside / mouth concentration: 0.65 %
Bath conductivity, rough: 0.5 S/cm
Temperature: 298.15 K
Ohmic drop inside trench: 5.85 uV
Rate change from ohmic drop, Tafel law assumed: 0.011 %
Accelerator coverage at start, assumed: 0.05 (no unit)
Full-coverage / bare growth rate, assumed: 10 (no unit)
Planar thickness when half of each wall is lost: 193.7 nm
Accelerator coverage then, if all stays on straight walls: 0.1 (no unit)
Growth-rate rise at that coverage: 31 %
finished without a failed check
```
